# Mean electrostatic potential of a crystal of neutral units: a numerical check

```python
# Result under test (Hartree atomic units, laplacian phi = -4 pi rho):
# a crystal phi(r) = sum_R v(r-R) of neutral spherical units rho_u has cell average
#   <phi> = -(2 pi / 3V) M2,  M2 = int r^2 rho_u d^3r,  V = volume per unit.
# Units giving the same periodic density can differ in M2; the shift is a surface
# dipole, phi_in - phi_vac = -4 pi p.  Neutral dipole-free non-spherical units give
#   <phi> = -(2 pi / V) sum_ij Q_ij N_ij,  Q_ij = int x_i x_j rho_u, N = shape tensor.
import numpy as np
import sympy as sp
from math import factorial
from scipy.constants import physical_constants
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.special import jv, erfc
from pyscf import gto, scf

pi = np.pi
HARTREE_V = physical_constants['Hartree energy in eV'][0]
def show(label, value, unit, fmt='.6f'):
    print(f'{label} = {value:{fmt}} {unit}')

# ---- symbolic: shell kernel, hydrogen atom, Ewald Gaussian unit
r, s, e = sp.symbols('r s eta', positive=True)
kernel = sp.integrate(4*sp.pi*r**2*(1/s - 1/r), (r, 0, s))
assert sp.simplify(kernel + 2*sp.pi*s**2/3) == 0
nH = sp.exp(-2*s)/sp.pi
vH = 1/r - sp.integrate(4*sp.pi*s**2*nH, (s, 0, r))/r - sp.integrate(4*sp.pi*s*nH, (s, r, sp.oo))
intvH = sp.integrate(sp.expand(sp.simplify(4*sp.pi*r**2*vH)), (r, 0, sp.oo))
M2H = -sp.integrate(4*sp.pi*s**4*nH, (s, 0, sp.oo))
assert abs(float(intvH + 2*sp.pi*M2H/3)) < 1e-12
M2G = -sp.integrate(4*sp.pi*s**4*e**3/sp.pi**sp.Rational(3, 2)*sp.exp(-e**2*s**2), (s, 0, sp.oo))
assert sp.simplify(M2G + 3/(2*e**2)) == 0
assert abs(quad(lambda x: 4*pi*x*erfc(0.7*x), 0, 20)[0] + 2*pi/3*float(M2G.subs(e, 0.7))) < 1e-9
def vq_H(q):
    f = lambda x: 4*x*x*np.exp(-2*x)*(1 - np.sinc(q*x/pi))/q**2
    return 4*pi*quad(f, 0, 40, epsabs=1e-11)[0]
limit_H = (4*vq_H(0.02) - vq_H(0.04))/3          # Richardson in q^2
assert abs(limit_H + 2*pi*float(M2H)/3) < 1e-5
show('H atom M2', float(M2H), 'e bohr^2')
show('H atom int v d3r', float(intvH), 'Ha/e bohr^3')
show('H atom q->0 of 4pi rho(q)/q^2', limit_H, 'Ha/e bohr^3')

# ---- Mg atom, RHF/cc-pVTZ, on a model fcc lattice
mol = gto.M(atom='Mg 0 0 0', basis='cc-pvtz', unit='Bohr', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11
E = mf.kernel(); assert mf.converged
dm = mf.make_rdm1(); Z = 12.0
M2 = -np.einsum('ij,ji', dm, mol.intor('int1e_r2'))
def v_atom_exact(pos):
    with mol.with_rinv_origin(pos):
        return Z/np.linalg.norm(pos) - np.einsum('ij,ji', dm, mol.intor('int1e_rinv'))
assert abs(v_atom_exact(np.array([0, 0, 1.5])) - v_atom_exact(np.ones(3)*1.5/np.sqrt(3))) < 1e-8
rmin, rmax = 1e-4, 26.0
rg = np.geomspace(rmin, rmax, 900)
spl = CubicSpline(np.log(rg), [x*v_atom_exact(np.array([0, 0, x])) for x in rg])
def v_atom(x):
    return np.where(x < rmax, spl(np.log(np.clip(x, rmin, rmax)))/x, 0.0)
a = 8.5; V = a**3/4
def fcc(radius):
    m = int(2*radius/a) + 1; k = np.arange(-m, m + 1)
    P = np.array(np.meshgrid(k, k, k, indexing='ij')).reshape(3, -1).T
    P = P[P.sum(1) % 2 == 0]*a/2
    return P[np.linalg.norm(P, axis=1) <= radius]
def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n); return (x + 1)/2, w/2
# Wigner-Seitz cell = 12 equivalent pyramids on rhombic faces; radial variable t = x^2
xs, ws = gauss01(10); xt, wt = gauss01(60)
corner = a*np.array([.5, 0, 0]); e1 = a*np.array([-.25, .25, .25]); e2 = a*np.array([-.25, .25, -.25])
face = (corner + xs[:, None, None]*e1 + xs[None, :, None]*e2).reshape(-1, 3)
pts = (xt[:, None, None]**2*face[None]).reshape(-1, 3)
wts = 12*abs(corner @ np.cross(e1, e2))*np.outer(wt*2*xt**5, np.outer(ws, ws).ravel()).ravel()
assert abs(wts.sum() - V) < 1e-9
near = fcc(rmax + a/2)
phi_ws = sum(v_atom(np.linalg.norm(pts - R, axis=1)) for R in near)
mean_direct = wts @ phi_ws/V
mean_formula = -2*pi*M2/(3*V)
assert abs(mean_direct/mean_formula - 1) < 1e-5
octa, tetra = a*np.array([.5, 0, 0]), a*np.array([.25, .25, .25])
phi1 = [v_atom(np.linalg.norm(p - near, axis=1)).sum() for p in (octa, tetra)]
show('Mg RHF/cc-pVTZ energy', E, 'Ha'); show('Mg M2', M2, 'e bohr^2', '.4f')
show('fcc a', a, 'bohr', '.2f'); show('V', V, 'bohr^3', '.4f')
show('mean phi, formula', mean_formula, 'Ha/e')
show('mean phi, lattice sum over WS cell', mean_direct, 'Ha/e')
show('mean phi', mean_direct*HARTREE_V, 'V', '.3f')

# ---- invisible spherical addition: transform A q^2 (1-q^2/qc^2)^8 for q < qc
A = M2/6; Gmin = 2*pi*np.sqrt(3)/a
def g(m, k):
    k = np.maximum(k, 1e-6); return np.sqrt(pi/(2*k))*jv(m + .5, k)/k**m
amp = lambda qc: 2*A*qc**3/pi*2**8*factorial(8)
dv = lambda x, qc: amp(qc)*g(9, qc*x)
drho = lambda x, qc: amp(qc)*qc**2/(4*pi)*(3*g(10, qc*x) - (qc*x)**2*g(11, qc*x))
for x in (0.0, 2.0, 7.0):
    ft = quad(lambda q: A*q**4*(1 - q*q/Gmin**2)**8*np.sinc(q*x/pi), 0, Gmin, epsabs=1e-13)[0]/(2*pi**2)
    assert abs(ft - drho(x, Gmin)) < 1e-11
rr = np.arange(0, 300.0, 0.02); dr = drho(rr, Gmin)
dQ = trapezoid(4*pi*rr**2*dr, rr); dM2 = trapezoid(4*pi*rr**4*dr, rr)
assert abs(dQ) < 1e-9 and abs(dM2/(-6*A) - 1) < 1e-6
inner = CubicSpline(rr, 4*pi*rr**2*dr).antiderivative()
F = CubicSpline(rr, 2*pi*rr*dr).antiderivative()
sheet = lambda z: F(rr[-1]) - F(np.minimum(np.abs(z), rr[-1]))   # charge per length along z
for x in (1.0, 4.0, 9.0):
    assert abs(inner(x)/x + 2*sheet(x) - dv(x, Gmin)) < 1e-8      # shell theorem
far = fcc(80.0)
probe = [np.zeros(3), octa, tetra, a*np.array([.13, .31, .07])]
dist = [np.linalg.norm(p - far, axis=1) for p in probe]
res = max(abs(drho(x, Gmin).sum()) for x in dist)
res_bad = max(abs(drho(x, 1.5*Gmin).sum()) for x in dist)
shifts = np.array([dv(x, Gmin).sum() for x in dist])
assert res < 1e-9 and res_bad > 1e-4
assert np.max(np.abs(shifts + 2*pi*dM2/(3*V))) < 1e-6
assert abs(mean_direct + shifts.mean()) < 1e-5
show('qc = |Gmin|', Gmin, '1/bohr'); show('A', A, 'e bohr^2', '.4f')
show('delta M2 by quadrature', dM2, 'e bohr^2', '.4f')
show('delta rho(0) of one unit', float(drho(0.0, Gmin)), 'e/bohr^3', '.4e')
show('max |lattice sum delta rho|', res, 'e/bohr^3', '.1e')
show('same with qc = 1.5 Gmin', res_bad, 'e/bohr^3', '.3e')
show('lattice sum delta v (constant)', shifts.mean(), 'Ha/e')
show('|mean phi|, second units', abs(mean_direct + shifts.mean()), 'Ha/e', '.1e')
show('phi(oct), atoms', phi1[0], 'Ha/e'); show('phi(oct), second units', phi1[0] + shifts[1], 'Ha/e')
show('phi(tet), atoms', phi1[1], 'Ha/e'); show('phi(tet), second units', phi1[1] + shifts[2], 'Ha/e')
show('phi(oct)-phi(tet), atoms', phi1[0] - phi1[1], 'Ha/e')
show('phi(oct)-phi(tet), second units', phi1[0] - phi1[1] + shifts[1] - shifts[2], 'Ha/e')
# (001) slab, 41 layers a/2 apart, area a^2/2 per unit
z = np.arange(0, 200.0, 0.05)
sigma = sum(sheet(z - l*a/2) for l in range(-20, 21))/(a*a/2)
p_surf = trapezoid(z*sigma, z)
assert np.max(np.abs(sigma[z < 20])) < 1e-6*np.max(np.abs(sigma))
assert abs(-4*pi*p_surf/shifts.mean() - 1) < 1e-5
show('slab surface dipole p', p_surf, 'e/bohr'); show('-4 pi p', -4*pi*p_surf, 'Ha/e')

# ---- point-charge models on a simple cubic lattice
b = 8.0; Vc = b**3; d = 2.0
def mesh(nx, ny, nz):
    ax = [np.arange(n) - (n - 1)//2 for n in (nx, ny, nz)]
    return np.array(np.meshgrid(*ax, indexing='ij')).reshape(3, -1).T.astype(float)
def ewald(unit, r0, eta, constant=True):
    R = b*mesh(9, 9, 9); G = 2*pi/b*mesh(17, 17, 17); G = G[(G**2).sum(1) > 0]; G2 = (G**2).sum(1)
    tot = 0.0
    for q, t in unit:
        x = np.linalg.norm(r0 - t - R, axis=1)
        tot += q*(erfc(eta*x)/x).sum() + q*4*pi/Vc*(np.exp(-G2/(4*eta**2))/G2*np.cos(G @ (r0 - t))).sum()
        if constant: tot -= q*pi/(eta**2*Vc)
    return tot
r0 = b*np.array([.2, .1, .3]); single = [(1.0, np.zeros(3))]; eta1, eta2 = 2.5/b, 4/b
ew = [ewald(single, r0, h) for h in (eta1, eta2)]
raw = [ewald(single, r0, h, False) for h in (eta1, eta2)]
assert abs(ew[0] - ew[1]) < 1e-11 and abs(raw[0] - raw[1]) > 1e-2
show('sc a', b, 'bohr', '.1f'); print(f'probe point = {r0.round(2).tolist()} bohr')
for h, x, y in zip((eta1, eta2), raw, ew):
    print(f'charged cell eta={h:.4f} 1/bohr: raw {x:.6f}, zero-mean {y:.6f} Ha/e')
def cluster_mean(unit, shape, p, sizes):
    # finite-cluster potential minus zero-mean Ewald, extrapolated in 1/size^2
    vals = []
    for n in sizes:
        R = b*mesh(*(n*m for m in shape))
        vals.append(sum(q*(1/np.linalg.norm(p - t - R, axis=1)).sum() for q, t in unit))
    n1, n2 = sizes
    return (n2**2*vals[1] - n1**2*vals[0])/(n2**2 - n1**2) - ewald(unit, p, 3/b)
corners = [b/2*np.array([i, j, k], float) for i in (1, -1) for j in (1, -1) for k in (1, -1)]
cation = [(1.0, np.zeros(3))] + [(-1/8, t) for t in corners]
anion = [(-q, t) for q, t in cation]
assert abs(ewald(cation, r0, 3/b) - ewald(anion, r0 - b/2, 3/b)) < 1e-11   # same crystal
tol = 5e-5   # residual 1/size^4 term
for name, unit, p in (('cation', cation, r0), ('anion', anion, r0 - b/2)):
    m2 = sum(q*t @ t for q, t in unit); f = -2*pi*m2/(3*Vc)
    cube = cluster_mean(unit, (1, 1, 1), p, (31, 61))
    assert abs(cube - f) < tol
    print(f'CsCl type {name} unit: M2 {m2:.1f} e bohr^2, formula {f:.5f}, cube {cube:.5f} Ha/e')
rod = cluster_mean(cation, (1, 1, 3), r0, (21, 41))
assert abs(rod - pi/(2*b)) < tol
show('cation unit, 1x1x3 box', rod, 'Ha/e', '.5f'); show('pi/(2a)', pi/(2*b)*HARTREE_V, 'V', '.3f')
linear = [(2.0, np.zeros(3)), (-1.0, np.array([0, 0, d])), (-1.0, np.array([0, 0, -d]))]
Qzz = sum(q*t[2]**2 for q, t in linear)
show('linear unit d', d, 'bohr', '.1f'); show('linear unit Qzz', Qzz, 'e bohr^2', '.1f')
for shape in ((1, 1, 1), (1, 1, 3), (3, 3, 1)):
    Lx, Ly, Lz = shape
    Nzz = 2/pi*np.arctan(Lx*Ly/(Lz*np.sqrt(Lx**2 + Ly**2 + Lz**2)))
    f = -2*pi*Qzz*Nzz/Vc; c = cluster_mean(linear, shape, r0, (21, 41))
    assert abs(c - f) < tol
    print(f'box {Lx}x{Ly}x{Lz}: Nzz {Nzz:.5f}, formula {f:.5f}, cluster {c:.5f} Ha/e')
print('all assertions hold')
```

Running it gives:

```
H atom M2 = -3.000000 e bohr^2
H atom int v d3r = 6.283185 Ha/e bohr^3
H atom q->0 of 4pi rho(q)/q^2 = 6.283185 Ha/e bohr^3
Mg RHF/cc-pVTZ energy = -199.613347 Ha
Mg M2 = -29.6021 e bohr^2
fcc a = 8.50 bohr
V = 153.5312 bohr^3
mean phi, formula = 0.403816 Ha/e
mean phi, lattice sum over WS cell = 0.403816 Ha/e
mean phi = 10.988 V
qc = |Gmin| = 1.280329 1/bohr
A = -4.9337 e bohr^2
delta M2 by quadrature = 29.6021 e bohr^2
delta rho(0) of one unit = -1.9366e-03 e/bohr^3
max |lattice sum delta rho| = 2.5e-11 e/bohr^3
same with qc = 1.5 Gmin = 4.144e-03 e/bohr^3
lattice sum delta v (constant) = -0.403816 Ha/e
|mean phi|, second units = 3.1e-10 Ha/e
phi(oct), atoms = 0.104116 Ha/e
phi(oct), second units = -0.299700 Ha/e
phi(tet), atoms = 0.148523 Ha/e
phi(tet), second units = -0.255293 Ha/e
phi(oct)-phi(tet), atoms = -0.044407 Ha/e
phi(oct)-phi(tet), second units = -0.044407 Ha/e
slab surface dipole p = 0.032135 e/bohr
-4 pi p = -0.403816 Ha/e
sc a = 8.0 bohr
probe point = [1.6, 0.8, 2.4] bohr
charged cell eta=0.3125 1/bohr: raw 0.076958, zero-mean 0.014126 Ha/e
charged cell eta=0.5000 1/bohr: raw 0.038670, zero-mean 0.014126 Ha/e
CsCl type cation unit: M2 -48.0 e bohr^2, formula 0.19635, cube 0.19635 Ha/e
CsCl type anion unit: M2 48.0 e bohr^2, formula -0.19635, cube -0.19635 Ha/e
cation unit, 1x1x3 box = 0.19635 Ha/e
pi/(2a) = 5.343 V
linear unit d = 2.0 bohr
linear unit Qzz = -8.0 e bohr^2
box 1x1x1: Nzz 0.33333, formula 0.03272, cluster 0.03272 Ha/e
box 1x1x3: Nzz 0.06377, formula 0.00626, cluster 0.00626 Ha/e
box 3x3x1: Nzz 0.71287, formula 0.06999, cluster 0.06999 Ha/e
all assertions hold
```
